# Dipolar hyperfine coupling of an off-centre nucleus to a spherical spin density: test program

```python
# Result under test: for a spherical spin density rho(r), normalised to one,
# a nucleus at distance R from the centre (direction n) has the dipolar tensor
#   T_ij = b (3 n_i n_j - delta_ij),  b = C (4 pi/3) [mean(R) - rho(R)],
# where mean(R) is the average of rho inside the sphere of radius R and
#   C = (mu0/4pi) g_e mu_B g_n mu_N  (divided by h: Hz nm^3).
# The defining integral leaves out a vanishing sphere about the nucleus.
# Example: envelope of a shallow donor in silicon and distant 29Si nuclei.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf
from pyscf.scf import hf

hf.MUTE_CHKFILE = True
pi = np.pi


def enclosed_mean(radial_density, R):
    integral = quad(lambda r: radial_density(r) * r**2, 0, R,
                    epsabs=1e-13, epsrel=1e-11)[0]
    return 3 * integral / R**3


def formula_b(radial_density, R):
    """Derived coupling b/C."""
    return 4 * pi / 3 * (enclosed_mean(radial_density, R) - radial_density(R))


def nucleus_grid(point, reach, n_s=160, n_u=240, n_phi=24):
    """Spherical quadrature grid centred on the nucleus."""
    R = np.linalg.norm(point)
    t, wt = np.polynomial.legendre.leggauss(n_s)
    s = np.concatenate([R * (t + 1) / 2, R + reach * (t + 1) / 2])
    ws = np.concatenate([wt * R / 2, wt * reach / 2])
    u, wu = np.polynomial.legendre.leggauss(n_u)
    phi = (np.arange(n_phi) + 0.5) * 2 * pi / n_phi
    s = s[:, None, None]
    u = u[None, :, None]
    sin_t = np.sqrt(1 - u**2)
    nx = sin_t * np.cos(phi)[None, None, :]
    ny = sin_t * np.sin(phi)[None, None, :]
    weight = ws[:, None, None] * wu[None, :, None] * (2 * pi / n_phi)
    x, y, z = point[0] + s * nx, point[1] + s * ny, point[2] + s * u
    return s, nx, u, weight, x, y, z


def direct_tensor(density, R, reach):
    """T_zz/C and T_xx/C from the definition, nucleus on the z axis."""
    s, nx, nz, w, x, y, z = nucleus_grid((0.0, 0.0, R), reach)
    values = density(x, y, z) * w / s
    return np.sum(values * (3 * nz**2 - 1)), np.sum(values * (3 * nx**2 - 1))


def potential(density, point, reach):
    s, nx, nz, w, x, y, z = nucleus_grid(point, reach)
    return np.sum(density(x, y, z) * w * s)


def spherical(radial_density):
    return lambda x, y, z: radial_density(np.sqrt(x**2 + y**2 + z**2))


# --- Smooth model densities: definition against formula, both signs of b
def gaussian(r):
    return np.exp(-r**2) / pi**1.5


def hollow(r):
    return 2 * r**2 * np.exp(-r**2) / (3 * pi**1.5)


for profile, R in ((gaussian, 1.1), (hollow, 0.6), (hollow, 2.0)):
    t_zz, t_xx = direct_tensor(spherical(profile), R, 8.0)
    expected = formula_b(profile, R)
    assert abs(t_zz - 2 * expected) < 1e-7
    assert abs(t_xx + expected) < 1e-7
hollow_inside = direct_tensor(spherical(hollow), 0.6, 8.0)[0] / 2
hollow_outside = direct_tensor(spherical(hollow), 2.0, 8.0)[0] / 2
assert hollow_inside < 0 < hollow_outside

# --- Total parallel coupling from the curl of the vector potential:
# -(d2/dx2 + d2/dy2) phi must equal contact + dipolar = (8 pi/3) mean
R, h = 1.1, 0.05
p0, p1, p2 = [potential(spherical(gaussian), (k * h, 0.0, R), 8.0)
              for k in range(3)]
second_x = (-2 * p2 + 32 * p1 - 30 * p0) / (12 * h**2)
total_parallel = -2 * second_x
contact_plus_dipolar = (8 * pi / 3 * gaussian(R)
                        + direct_tensor(spherical(gaussian), R, 8.0)[0])
assert abs(total_parallel - 8 * pi / 3 * enclosed_mean(gaussian, R)) < 1e-5
assert abs(total_parallel - contact_plus_dipolar) < 1e-5


# --- Ab initio test: free nitrogen atom, quartet, spherical spin density
def run_atom(symbol, unpaired, basis):
    mol = gto.M(atom=symbol + " 0 0 0", basis=basis, spin=unpaired, verbose=0)
    mf = scf.ROHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-11
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    return mol, mf


def hessian_expectation(mol, dm, origin):
    """Integral of density times the second derivatives of 1/|r-origin|."""
    n = mol.nao
    with mol.with_rinv_origin(origin):
        a = mol.intor("int1e_ipiprinv", comp=9).reshape(3, 3, n, n)
        c = mol.intor("int1e_iprinvip", comp=9).reshape(3, 3, n, n)
    m = a + c
    m = m + m.transpose(0, 1, 3, 2)
    return np.einsum("ijpq,qp->ij", m, dm)


nitrogen, nitrogen_mf = run_atom("N", 3, "cc-pvtz")
dm_ab = nitrogen_mf.make_rdm1()
dm_spin = (dm_ab[0] - dm_ab[1]) / 3
direction = np.array([1.0, 2.0, 2.0]) / 3
R_N = 1.5


def nitrogen_density(r):
    points = np.atleast_1d(r)[:, None] * np.array([[0.0, 0.0, 1.0]])
    ao = nitrogen.eval_gto("GTOval_sph", points)
    return np.einsum("gp,pq,gq->g", ao, dm_spin, ao)


node, wnode = np.polynomial.legendre.leggauss(80)
r_in = R_N * (node + 1) / 2
mean_N = 3 / R_N**3 * np.sum(wnode * R_N / 2 * r_in**2 * nitrogen_density(r_in))
local_N = nitrogen_density(R_N)[0]
hess = hessian_expectation(nitrogen, dm_spin, R_N * direction)
tensor_N = hess - np.eye(3) * np.trace(hess) / 3
b_N_formula = 4 * pi / 3 * (mean_N - local_N)
b_N_direct = direction @ tensor_N @ direction / 2
shape = 3 * np.outer(direction, direction) - np.eye(3)
assert abs(np.trace(hess) + 4 * pi * local_N) < 1e-5
assert np.max(np.abs(tensor_N - b_N_formula * shape)) < 1e-5

# --- On-site dipolar strength of one 3p electron of a free silicon atom
silicon, silicon_mf = run_atom("Si", 2, "cc-pvdz")
orbital = silicon_mf.mo_coeff[:, np.where(silicon_mf.mo_occ == 1)[0][0]]
hess_p = hessian_expectation(silicon, np.outer(orbital, orbital), np.zeros(3))
hess_p = hess_p - np.eye(3) * np.trace(hess_p) / 3
b_3p = np.max(np.linalg.eigvalsh(hess_p)) / 2
log_r = np.linspace(np.log(1e-5), np.log(30.0), 4001)
axis_mean = np.zeros_like(log_r)
for axis in np.eye(3):
    ao = silicon.eval_gto("GTOval_sph", np.exp(log_r)[:, None] * axis)
    axis_mean += (ao @ orbital)**2 / 3
inverse_cube = 4 * pi * np.sum(axis_mean) * (log_r[1] - log_r[0])
assert abs(b_3p / (0.4 * inverse_cube) - 1) < 2e-3

# --- Donor example: inputs (rough values for phosphorus in silicon)
a_donor = 2.0          # nm, envelope radius
radius_ratio = 0.57    # longitudinal over transverse valley radius
lattice = 0.543        # nm
g_si29 = -1.11         # nuclear g factor of 29Si
abundance = 0.047      # natural fraction of 29Si
bloch_factor = 200.0   # contact enhancement at a silicon nucleus
valley_gap = 12.0      # meV, to the excited valley states
temperature = 5.0      # K

g_e = abs(const.physical_constants["electron g factor"][0])
mu_B = const.physical_constants["Bohr magneton"][0]
mu_N = const.physical_constants["nuclear magneton"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
prefactor = const.mu_0 / (4 * pi) / const.h * 1e27
C = prefactor * g_e * mu_B * g_si29 * mu_N


def donor(r):
    return np.exp(-2 * r / a_donor) / (pi * a_donor**3)


def donor_closed(R):
    """Closed form of b/C for the exponential density."""
    x = R / a_donor
    inside = 1 - (1 + 2 * x + 2 * x**2) * np.exp(-2 * x)
    return (inside / x**3 - 4 / 3 * np.exp(-2 * x)) / a_donor**3


a_t = a_donor / radius_ratio**(1 / 3)
a_l = a_t * radius_ratio


def valley_density(x, y, z):
    """Equal mixture of three ellipsoidal valley-pair densities."""
    r2 = x**2 + y**2 + z**2
    total = 0.0
    for q in (x, y, z):
        total = total + np.exp(-2 * np.sqrt((r2 - q**2) / a_t**2
                                            + q**2 / a_l**2))
    return total / (3 * pi * a_t**2 * a_l)


cell = lattice**3 / 8
interference = (2 * 3 / np.sqrt(6))**2
b_3p_nm = b_3p / bohr_nm**3


def onsite(R):
    """Rough on-site estimate of |b/C|, not an upper bound.

    Spherical envelope, all spin of the site in one free-atom 3p orbital.
    Ellipsoidal valleys (along [001] far out) or a more compact orbital
    can make it larger.
    """
    return interference * donor(R) * cell * b_3p_nm


print(f"N atom ROHF/cc-pVTZ, R = {R_N:.2f} bohr")
print(f"  enclosed mean density = {mean_N:.6f} bohr^-3")
print(f"  local density = {local_N:.6f} bohr^-3")
print(f"  b/C formula = {b_N_formula:.6f} bohr^-3")
print(f"  b/C from integrals = {b_N_direct:.6f} bohr^-3")
print(f"Hollow density, b/C at R=0.6: {hollow_inside:.5f} (model units)")
print(f"Hollow density, b/C at R=2.0: {hollow_outside:.5f} (model units)")
print(f"Donor radius a = {a_donor:.2f} nm (rough)")
print(f"29Si nuclear g factor = {g_si29:.2f}")
print(f"C/h = {C:.1f} Hz nm^3")

for R in (2.0, 5.0, 10.0, 15.0):
    mean, local = enclosed_mean(donor, R), donor(R)
    b = C * formula_b(donor, R)
    sphere_direct = direct_tensor(spherical(donor), R, 12 * a_t)[0] / 2
    valley_direct = direct_tensor(valley_density, R, 12 * a_t)[0] / 2
    assert abs(sphere_direct / formula_b(donor, R) - 1) < 1e-3
    assert abs(donor_closed(R) / formula_b(donor, R) - 1) < 1e-7
    a_iso = 8 * pi / 3 * C * local
    change = 100 * (valley_direct / sphere_direct - 1)
    print(f"R = {R:.0f} nm: enclosed spin = {4*pi/3*R**3*mean:.5f}")
    print(f"  mean = {mean:.4e}, local = {local:.4e} nm^-3")
    print(f"  b = {b:.2f} Hz, point dipole = {C/R**3:.2f} Hz")
    print(f"  envelope contact a_iso = {a_iso:.4g} Hz")
    print(f"  A_par = {a_iso+2*b:.2f} Hz, A_perp = {a_iso-b:.2f} Hz")
    print(f"  mass anisotropy, [001]: b changes by {change:.1f} %")
    print(f"  on-site 3p estimate |b| = {abs(C)*onsite(R):.3g} Hz")

small = 1e-3 * a_donor
slope = formula_b(donor, small) * a_donor**3 / 1e-3
assert abs(slope - 2 / 3) < 5e-3
peak = minimize_scalar(lambda R: -donor_closed(R), bounds=(0.2, 6.0),
                       method="bounded")
print(f"Largest |b| = {-peak.fun*abs(C):.1f} Hz at R = {peak.x:.2f} nm")
crossover = brentq(lambda R: onsite(R) / donor_closed(R) - 1, 4.0, 20.0)
assert onsite(crossover + 2) < donor_closed(crossover + 2)
print(f"On-site estimate equals |b| at R = {crossover:.1f} nm")
print(f"Si 3p <r^-3> ROHF/cc-pVDZ = {inverse_cube:.3f} bohr^-3")
print(f"Volume per Si atom = {cell:.5f} nm^3")
print(f"Largest valley interference factor = {interference:.1f}")
print(f"Valley radii: {a_t:.2f} nm across, {a_l:.2f} nm along")
contact_2 = 8 * pi / 3 * C * donor(2.0) * bloch_factor / 1e3
print(f"Contact at 2 nm with Bloch factor {bloch_factor:.0f}: "
      f"{contact_2:.0f} kHz (rough)")
spacing = (cell / abundance)**(1 / 3)
pair = prefactor * (g_si29 * mu_N)**2 / spacing**3
print(f"Cube root of volume per 29Si = {spacing:.2f} nm, pair coupling at that distance = {pair:.1f} Hz")
kT = const.k * temperature / const.e * 1e3
excited = 5 * np.exp(-valley_gap / kT)
print(f"Excited valley weight at {temperature:.0f} K = {excited:.1e}")
print("checks complete")
```

It prints:

```
N atom ROHF/cc-pVTZ, R = 1.50 bohr
  enclosed mean density = 0.044255 bohr^-3
  local density = 0.017052 bohr^-3
  b/C formula = 0.113948 bohr^-3
  b/C from integrals = 0.113948 bohr^-3
Hollow density, b/C at R=0.6: -0.04195 (model units)
Hollow density, b/C at R=2.0: 0.06873 (model units)
Donor radius a = 2.00 nm (rough)
29Si nuclear g factor = -1.11
C/h = -15711.8 Hz nm^3
R = 2 nm: enclosed spin = 0.32332
  mean = 9.6485e-03, local = 5.3848e-03 nm^-3
  b = -280.61 Hz, point dipole = -1963.98 Hz
  envelope contact a_iso = -708.8 Hz
  A_par = -1270.00 Hz, A_perp = -428.18 Hz
  mass anisotropy, [001]: b changes by 2.2 %
  on-site 3p estimate |b| = 5.58e+04 Hz
R = 5 nm: enclosed spin = 0.87535
  mean = 1.6718e-03, local = 2.6809e-04 nm^-3
  b = -92.38 Hz, point dipole = -125.69 Hz
  envelope contact a_iso = -35.29 Hz
  A_par = -220.05 Hz, A_perp = 57.09 Hz
  mass anisotropy, [001]: b changes by -0.3 %
  on-site 3p estimate |b| = 2.78e+03 Hz
R = 10 nm: enclosed spin = 0.99723
  mean = 2.3807e-04, local = 1.8064e-06 nm^-3
  b = -15.55 Hz, point dipole = -15.71 Hz
  envelope contact a_iso = -0.2378 Hz
  A_par = -31.34 Hz, A_perp = 15.31 Hz
  mass anisotropy, [001]: b changes by 2.3 %
  on-site 3p estimate |b| = 18.7 Hz
R = 15 nm: enclosed spin = 0.99996
  mean = 7.0733e-05, local = 1.2171e-08 nm^-3
  b = -4.65 Hz, point dipole = -4.66 Hz
  envelope contact a_iso = -0.001602 Hz
  A_par = -9.31 Hz, A_perp = 4.65 Hz
  mass anisotropy, [001]: b changes by 1.1 %
  on-site 3p estimate |b| = 0.126 Hz
Largest |b| = 308.2 Hz at R = 1.31 nm
On-site estimate equals |b| at R = 10.3 nm
Si 3p <r^-3> ROHF/cc-pVDZ = 2.034 bohr^-3
Volume per Si atom = 0.02001 nm^3
Largest valley interference factor = 6.0
Valley radii: 2.41 nm across, 1.37 nm along
Contact at 2 nm with Bloch factor 200: -142 kHz (rough)
Cube root of volume per 29Si = 0.75 nm, pair coupling at that distance = 11.1 Hz
Excited valley weight at 5 K = 4.0e-12
checks complete
```
